# Mean Field in the Pores of a Two-Phase Dielectric Film: a numerical check

```python
# Result under test: in a film of solid walls (relative permittivity k_m) and
# air pores (permittivity 1, volume fraction p) between capacitor plates,
#     f = (mean pore field along E0)/E0 = (k_m - k)/(p*(k_m - 1)),
# where E0 = voltage/thickness and k is the permittivity from the capacitance.
# Finite elements supply k from plate charge and f from the potential gradient.
# Lengths in the solver are in units of the cube edge, and E0 = 1 there.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const


def formula(k, p, k_m, k_pore=1.0):
    return (k_m - k) / (p * (k_m - k_pore))


def conjugate_gradient(A, b, x):
    inv_diag = 1.0 / A.diagonal()
    r = b - A @ x
    z = inv_diag * r
    d = z.copy()
    rz = r @ z
    target = 1e-11 * np.linalg.norm(b)
    for _ in range(3000):
        Ad = A @ d
        step = rz / (d @ Ad)
        x = x + step * d
        r = r - step * Ad
        if np.linalg.norm(r) < target:
            return x
        z = inv_diag * r
        rz_new = r @ z
        d = z + (rz_new / rz) * d
        rz = rz_new
    raise RuntimeError("conjugate gradient did not converge")


def solve_film(eps):
    """Trilinear elements; plates at z=0 (potential 1) and z=1 (potential 0)."""
    n = eps.shape[0]
    m = n + 1
    h = 1.0 / n
    S = np.array([[1.0, -1.0], [-1.0, 1.0]])
    M = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6.0
    element = h * (np.kron(np.kron(S, M), M) + np.kron(np.kron(M, S), M)
                   + np.kron(np.kron(M, M), S))
    i, j, l = np.indices((n, n, n)).reshape(3, -1)
    corners = np.array([((i + a) * m + j + b) * m + l + c
                        for a in (0, 1) for b in (0, 1) for c in (0, 1)]).T
    rows = np.repeat(corners, 8, axis=1).ravel()
    cols = np.tile(corners, (1, 8)).ravel()
    vals = (eps.ravel()[:, None] * element.ravel()[None, :]).ravel()
    A = sp.coo_matrix((vals, (rows, cols)), shape=(m**3, m**3)).tocsr()
    level = np.arange(m**3) % m
    phi = 1.0 - level / n
    free = np.flatnonzero((level > 0) & (level < n))
    fixed = np.flatnonzero((level == 0) | (level == n))
    rhs = -(A[free][:, fixed] @ phi[fixed])
    phi[free] = conjugate_gradient(A[free][:, free], rhs, phi[free])
    k_charge = (A @ phi)[level == 0].sum()
    u = phi[corners]
    e_z = (u[:, 0::2].sum(axis=1) - u[:, 1::2].sum(axis=1)) / (4.0 * h)
    e_squared = np.einsum("ea,ab,eb->e", u, element, u, optimize=True) / h**3
    return k_charge, e_z.reshape(eps.shape), e_squared.reshape(eps.shape)


def closed_pores(n):
    x, y, z = (np.indices((n, n, n)) + 0.5) / n
    return (x < 0.6) & (y < 0.6) & (z < 0.6)


def crossed_channels(n):
    x, y, z = (np.indices((n, n, n)) + 0.5) / n
    return ((x < 0.3).astype(int) + (y < 0.3) + (z < 0.3)) >= 2


def analyse(pore, k_m):
    eps = np.where(pore, 1.0, k_m)
    k, e_z, e2 = solve_film(eps)
    p = pore.mean()
    f = e_z[pore].mean()
    assert abs(e_z.mean() - 1.0) < 1e-9
    assert abs((eps * e_z).mean() - k) < 1e-7
    assert abs((eps * e2).mean() - k) < 1e-7
    assert abs(f - formula(k, p, k_m)) < 1e-6
    wall = e_z[~pore].mean()
    assert abs(wall - (1 - p * f) / (1 - p)) < 1e-7
    f_max = k_m / (1 - p + p * k_m)
    assert 1 - 1e-7 <= f <= f_max + 1e-7
    return dict(k=k, p=p, f=f, wall=wall, rms=np.sqrt(e2[pore].mean()),
                peak=e_z[pore].max(), f_max=f_max)


k_m = 3.0

# Layers across and along the field must reach the two bounds.
index = np.indices((10, 10, 10))
across = analyse(index[2] < 3, k_m)
along = analyse(index[0] < 3, k_m)
assert abs(across["f"] - across["f_max"]) < 1e-7
assert abs(along["f"] - 1.0) < 1e-7

# Disordered film without any symmetry.
rng = np.random.default_rng(7)
disordered = analyse(rng.random((12, 12, 12)) < 0.3, k_m)

# Two cubic-symmetric structures of equal porosity on three meshes.
meshes = (10, 20, 30)
closed = {n: analyse(closed_pores(n), k_m) for n in meshes}
channels = {n: analyse(crossed_channels(n), k_m) for n in meshes}
c, o = closed[30], channels[30]
p = c["p"]
assert abs(p - o["p"]) < 1e-12
shift_c = c["f"] - closed[20]["f"]
shift_o = o["f"] - channels[20]["f"]
assert max(abs(shift_c), abs(shift_o)) < 0.02
assert abs(o["f"] - c["f"]) > 2 * max(abs(shift_c), abs(shift_o))

# Coated sphere, outer radius 1: potential and normal D match at both surfaces.
# Unknowns: core field, shell field A, shell dipole B, outside permittivity k.
a3 = p
matrix = np.array([[1.0, -1.0, 1.0 / a3, 0.0],
                   [1.0, -k_m, -2 * k_m / a3, 0.0],
                   [0.0, 1.0, -1.0, 0.0],
                   [0.0, -k_m, -2 * k_m, 1.0]])
core, _, _, k_sphere = np.linalg.solve(matrix, [0.0, 0.0, 1.0, 0.0])
assert abs(core - formula(k_sphere, p, k_m)) < 1e-12

# Tilted laminate: unknown (x,z) fields in air and wall, mean field along z.
angle = np.radians(35.0)
normal = np.array([np.sin(angle), np.cos(angle)])
tangent = np.array([np.cos(angle), -np.sin(angle)])
matrix = np.vstack([np.r_[tangent, -tangent], np.r_[normal, -k_m * normal],
                    [p, 0, 1 - p, 0], [0, p, 0, 1 - p]])
fields = np.linalg.solve(matrix, [0.0, 0.0, 0.0, 1.0])
air, wall = fields[:2], fields[2:]
# Permittivity tensor from series (normal) and parallel (tangent) capacitors.
K = (np.outer(normal, normal) / (p + (1 - p) / k_m)
     + np.outer(tangent, tangent) * (p + (1 - p) * k_m))
predicted = (k_m * np.eye(2) - K) @ np.array([0.0, 1.0]) / (p * (k_m - 1))
assert np.allclose(air, predicted, atol=1e-12)
assert abs(air[0]) > 0.05

# A water lining on the pore wall is a third phase: the formula must fail.
# The lining is idealised as a continuous sheet, one element thick and thinner
# than a molecular layer, so its numbers are only illustrative.
k_water = 10.0
n = 20
dry_pore = closed_pores(n)
x, y, z = (np.indices((n, n, n)) + 0.5) / n
air_left = (x < 0.55) & (y < 0.55) & (z < 0.55)
eps_wet = np.where(air_left, 1.0, np.where(dry_pore, k_water, k_m))
k_wet, e_wet, _ = solve_film(eps_wet)
f_wet_true = e_wet[air_left].mean()
f_wet_formula = formula(k_wet, p, k_m)
assert abs(f_wet_true - f_wet_formula) > 0.1

# Worked film and sizes of neglected effects (SI inside, engineering units out).
q, eps0, kB = const.e, const.epsilon_0, const.k
thickness, voltage, cell = 60e-9, 6.0, 3e-9
E0 = voltage / thickness
MVcm = 1e8
k, f = c["k"], c["f"]
cap = eps0 * k / thickness
pore_width = 0.6 * cell
surface_shift = 0.05e-9
p_shifted = ((pore_width + 2 * surface_shift) / cell) ** 3
trapped = 1e15
field_step = q * trapped / (eps0 * k)
leakage = 1e-5
relaxation = eps0 * k * E0 / leakage
T = 373.0
gas_diameter = 0.37e-9
free_path = kB * T / (np.sqrt(2) * np.pi * gas_diameter**2 * const.atm)
barrier = 3.0 * q
exponent = (4 * np.sqrt(2 * const.m_e) * barrier**1.5
            / (3 * const.hbar * q * f * E0))
debye = 1e-21 / const.c
saturation = (debye * E0 / (kB * T)) ** 2 / 15
k_air = 1.0006

print(f"Inputs: k_m = {k_m:.1f}, p = {p:.3f} (dimensionless)")
print(f"Film: {thickness*1e9:.0f} nm, {voltage:.1f} V, E0 = {E0/MVcm:.3f} MV/cm")
print(f"Cell {cell*1e9:.1f} nm, closed pore width {pore_width*1e9:.1f} nm, "
      f"channel width {0.3*cell*1e9:.1f} nm")
for name, data in (("closed", closed), ("channels", channels)):
    for n in meshes:
        d = data[n]
        print(f"{name}, mesh {n}: k = {d['k']:.4f}, f averaged = {d['f']:.4f}, "
              f"f formula = {formula(d['k'], d['p'], k_m):.4f}")
print(f"Shift of f, mesh 20 to 30: closed {shift_c:.4f}, channels {shift_o:.4f}")
for name, d in (("closed", c), ("channels", o)):
    print(f"{name}: mean pore field {d['f']*E0/MVcm:.3f} MV/cm, "
          f"mean wall field {d['wall']*E0/MVcm:.3f} MV/cm")
    print(f"{name}: rms pore field {d['rms']*E0/MVcm:.3f} MV/cm")
print(f"closed: largest voxel average of E_z in the pore, mesh 20 and 30: "
      f"{closed[20]['peak']*E0/MVcm:.3f}, {c['peak']*E0/MVcm:.3f} MV/cm")
print(f"Bounds on f at this p: 1 to {c['f_max']:.4f}")
print(f"closed: f/k, relative to field in a series vacuum gap = {f/k:.4f}")
print(f"closed: capacitance {cap*100:.4f} uF/cm2, "
      f"plate charge {cap*voltage*100:.4f} uC/cm2")
print(f"Disordered film, one element per block, k and f not converged: p = {disordered['p']:.4f}, k = {disordered['k']:.4f}, "
      f"f = {disordered['f']:.4f}")
print(f"Layers, p = {across['p']:.1f}: across f = {across['f']:.4f}, "
      f"along f = {along['f']:.4f}")
print(f"Coated sphere: k = {k_sphere:.4f}, core field/E0 = {core:.4f}")
print(f"Laminate tilted {np.degrees(angle):.0f} deg: pore field/E0 along "
      f"{air[1]:.4f}, transverse {air[0]:.4f}")
print("Closed-pore film, formula with one input changed:")
print(f"  k raised 1 %: f = {formula(1.01*k, p, k_m):.4f}")
print(f"  p raised by 0.02: f = {formula(k, p+0.02, k_m):.4f}")
print(f"  k_m raised by 0.1: f = {formula(k, p, k_m+0.1):.4f}")
print(f"  pore surface moved {surface_shift*1e9:.2f} nm: p = {p_shifted:.4f}, "
      f"f = {formula(k, p_shifted, k_m):.4f}")
print(f"  pore permittivity {k_air:.4f}: f = {formula(k, p, k_m, k_air):.4f}")
print(f"Water lining {0.05*cell/2*1e9:.3f} nm, permittivity {k_water:.0f} (rough): "
      f"k = {k_wet:.4f}")
print(f"  true mean air field/E0 = {f_wet_true:.4f}, "
      f"dry formula gives {f_wet_formula:.4f}")
print(f"Trapped sheet {trapped/1e4:.0e} cm^-2: field step "
      f"{field_step/MVcm:.4f} MV/cm")
print(f"Leakage {leakage/1e4:.0e} A/cm2 (rough): relaxation time "
      f"{relaxation:.0f} s")
print(f"Mean voltage over one closed pore width: {f*E0*pore_width:.3f} V")
print(f"Gas mean free path at {T:.0f} K, {const.atm/const.torr:.0f} Torr: "
      f"{free_path*1e9:.0f} nm")
print(f"Tunnelling exponent, free-electron mass, {barrier/q:.1f} eV barrier (rough), "
      f"mean pore field: {exponent:.0f}")
print(f"Saturation of a 1 debye dipole at {T:.0f} K: "
      f"relative change {saturation:.1e}")
print("success")
```

Output:

```
Inputs: k_m = 3.0, p = 0.216 (dimensionless)
Film: 60 nm, 6.0 V, E0 = 1.000 MV/cm
Cell 3.0 nm, closed pore width 1.8 nm, channel width 0.9 nm
closed, mesh 10: k = 2.4703, f averaged = 1.2262, f formula = 1.2262
closed, mesh 20: k = 2.4693, f averaged = 1.2284, f formula = 1.2284
closed, mesh 30: k = 2.4691, f averaged = 1.2289, f formula = 1.2289
channels, mesh 10: k = 2.4493, f averaged = 1.2748, f formula = 1.2748
channels, mesh 20: k = 2.4477, f averaged = 1.2785, f formula = 1.2785
channels, mesh 30: k = 2.4473, f averaged = 1.2794, f formula = 1.2794
Shift of f, mesh 20 to 30: closed 0.0005, channels 0.0009
closed: mean pore field 1.229 MV/cm, mean wall field 0.937 MV/cm
closed: rms pore field 1.241 MV/cm
channels: mean pore field 1.279 MV/cm, mean wall field 0.923 MV/cm
channels: rms pore field 1.318 MV/cm
closed: largest voxel average of E_z in the pore, mesh 20 and 30: 1.453, 1.485 MV/cm
Bounds on f at this p: 1 to 2.0950
closed: f/k, relative to field in a series vacuum gap = 0.4977
closed: capacitance 0.0364 uF/cm2, plate charge 0.2186 uC/cm2
Disordered film, one element per block, k and f not converged: p = 0.3050, k = 2.3090, f = 1.1329
Layers, p = 0.3: across f = 1.8750, along f = 1.0000
Coated sphere: k = 2.4769, core field/E0 = 1.2110
Laminate tilted 35 deg: pore field/E0 along 1.7347, transverse 0.5145
Closed-pore film, formula with one input changed:
  k raised 1 %: f = 1.1718
  p raised by 0.02: f = 1.1248
  k_m raised by 0.1: f = 1.3909
  pore surface moved 0.05 nm: p = 0.2540, f = 1.0449
  pore permittivity 1.0006: f = 1.2293
Water lining 0.075 nm, permittivity 10 (rough): k = 2.8741
  true mean air field/E0 = 1.1658, dry formula gives 0.2915
Trapped sheet 1e+11 cm^-2: field step 0.0733 MV/cm
Leakage 1e-09 A/cm2 (rough): relaxation time 219 s
Mean voltage over one closed pore width: 0.221 V
Gas mean free path at 373 K, 760 Torr: 84 nm
Tunnelling exponent, free-electron mass, 3.0 eV barrier (rough), mean pore field: 289
Saturation of a 1 debye dipole at 373 K: relative change 2.8e-04
success
```
